**Ripening of flat islands with slow edge attachment: a cutoff at twice the mean radius**

Islands of radius R follow dR/dt = A(1/M − 1/R), where M is the mean radius and A the rate coefficient, with total island area conserved. With x = R/M, the self-similar density that is smooth at its end is g(x) = 8x(2−x)⁻⁴ exp[−2x/(2−x)] for 0 < x < 2 and zero beyond. Densities that end as a power p of the distance to the cutoff stop earlier, at (4+2p)/(3+p) mean radii. The program asserts the norm, the moments and the fraction of islands above x by quadrature, and, for a growth of M² at the rate 0.6A, the inverse-square tail that makes the area diverge. It also evolves weighted size classes directly from the growth law and asserts the invariant shape, the conserved area, the growth of M² at the rate A/2, and the cutoffs reached from three other starts. The output shows largest-to-mean ratios of 1.334 and 1.499 for p = 0 and p = 1, and 1.990 for a start with an exponentially thin end, the last after an extreme loss of islands. Their small differences from 4/3, 3/2 and 2 are mainly numerical errors of the finite steps. For the iron-like example at 700 K, with rough energies and an assumed attachment barrier, the mean radius doubles from 20 nm in roughly 1.4 h. With finite terrace diffusion, the largest-to-mean ratio in that example is 1.95 if the logarithm in the diffusion resistance is held fixed for all radii, as in the program. With a logarithm ln(L/R) that varies with island radius, where L is M divided by the square root of the coverage, it is about 1.99, so most of the lowering comes from the fixed logarithm.

## Program and output

```python
"""Two-dimensional attachment-limited ripening with conserved island area.

Result under test: dR/dt = A (1/M - 1/R), with M the mean radius, has
self-similar radius distributions whose cutoff is at most 2 M. The one with
cutoff exactly 2 M is smooth at its end; with x = R/M its density is
    g(x) = 8 x (2-x)^-4 exp(-2x/(2-x)),  0 < x < 2,
and M^2 grows at the rate A/2. Densities ending as a power p of the distance
to the cutoff have the cutoff (4+2p)/(3+p).
R: island radius, A: rate coefficient, survival(x): number fraction above x.
The simulation follows weighted classes of islands and uses only dR/dt.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import exp1


def density(x):
    return 8 * x / (2 - x)**4 * np.exp(-2 * x / (2 - x))


def survival(x):
    gap = np.maximum(2 - np.asarray(x, dtype=float), 1e-9)
    return 4 / gap**2 * np.exp(-2 * (2 - gap) / gap)


def power_cutoff(p):
    return (4 + 2 * p) / (3 + p)


def power_survival(x, p):
    lower = power_cutoff(p)
    upper = lower / (lower - 1)
    x = np.clip(x, 0, lower)
    return (1 - x / lower)**(p + 1) * (1 - x / upper)**(-(p + 3))


def area_rate(area, number, capillary, resistance, atom_radius):
    """d(R^2)/dt in units of A; supply is fixed by zero net exchange."""
    radius = np.sqrt(np.maximum(area, 0))
    if capillary > 0:
        r = np.maximum(radius, atom_radius)
        loss = r * np.expm1(capillary / r) / capillary
    else:
        loss = np.ones_like(radius)
    mobility = 1 / (1 + resistance * radius)
    weight = number * mobility * (area > 0)
    supply = np.sum(weight * loss) / np.sum(weight * radius)
    return 2 * mobility * (radius * supply - loss)


def mean_radius(radius, number):
    return np.sum(number * radius) / np.sum(number)


def evolve(radius, number, survivors, step,
           capillary=0.0, resistance=0.0, atom_radius=0.01):
    """Midpoint integration until the surviving number fraction is reached."""
    area, number = radius**2, number.copy()
    first_number, first_area = number.sum(), np.sum(number * area)
    time = 0.0
    extra = (capillary, resistance, atom_radius)
    while number.sum() > survivors * first_number:
        dt = step * mean_radius(np.sqrt(area), number)**2
        middle = area + dt / 2 * area_rate(area, number, *extra)
        new = area + dt * area_rate(middle, number, *extra)
        keep = (middle > 0) & (new > 0)
        area, number = new[keep], number[keep]
        time += dt
    area_ratio = np.sum(number * area) / first_area
    return np.sqrt(area), number, time, area_ratio


def measured_survival(number):
    above = np.cumsum(number[::-1])[::-1] - number / 2
    return above / number.sum()


def spread(radius, number):
    x = radius / mean_radius(radius, number)
    return np.sqrt(np.sum(number * x**2) / number.sum() - 1)


# Moments and survival fraction of the limiting density, by quadrature
norm = quad(density, 0, 2)[0]
mean_x = quad(lambda x: x * density(x), 0, 2)[0]
second = quad(lambda x: x**2 * density(x), 0, 2)[0]
second_formula = 4 - 8 * np.exp(2) * exp1(2)
assert abs(norm - 1) < 1e-7 and abs(mean_x - 1) < 1e-7
assert abs(second - second_formula) < 1e-7
for x in (0.4, 1.0, 1.5):
    assert abs(quad(density, x, 2)[0] - survival(x)) < 1e-7
width = np.sqrt(second - 1)
for p in (0, 1, 5):
    m = quad(lambda x: power_survival(x, p), 0, power_cutoff(p))[0]
    assert abs(m - 1) < 1e-7

# Growth constant above 1/4: number above x falls as x^-2, area diverges
kappa_high = 0.30


def log_slope(x):
    return 2 * kappa_high * x / (kappa_high * x**2 - x + 1)


def scaled_tail(x_end):
    inner = quad(log_slope, 0, 10)[0]
    outer = quad(lambda q: log_slope(np.exp(q)) * np.exp(q),
                 np.log(10), np.log(x_end))[0]
    return x_end**2 * np.exp(-inner - outer)


tail_4, tail_5 = scaled_tail(1e4), scaled_tail(1e5)
assert tail_5 > 0 and abs(tail_4 / tail_5 - 1) < 2e-3

# Start from the limiting distribution: shape and growth law must persist
edges = np.linspace(0, 2, 4001)
start_r = np.append((edges[1:] + edges[:-1]) / 2, 2.0)
start_n = np.append(-np.diff(survival(edges)), 0.0)
r, n, t, area_ratio = evolve(start_r, start_n, 0.02, 0.002)
m = mean_radius(r, n)
shape_error = np.max(np.abs(measured_survival(n) - survival(r / m)))
growth = (m**2 - mean_radius(start_r, start_n)**2) / t
limit_ratio = r[-1] / m
assert shape_error < 0.01
assert abs(growth - 0.5) < 0.005
assert abs(area_ratio - 1) < 0.005
assert abs(limit_ratio - 2) < 0.01

# Other starts: the end of the initial distribution selects the cutoff
power_results = []
for p in (0, 1):
    gap = np.exp(-np.linspace(0, 18, 5001))
    r0 = np.append(1 - np.sqrt(gap[1:] * gap[:-1]), 1.0)
    n0 = np.append(-np.diff(gap**(p + 1)), gap[-1]**(p + 1))
    r, n, _, _ = evolve(r0, n0, 1e-4**(p + 1), 0.01)
    m = mean_radius(r, n)
    error = np.max(np.abs(measured_survival(n) - power_survival(r / m, p)))
    power_results.append((p, 1 / mean_radius(r0, n0), r[-1] / m, error))
    assert abs(r[-1] / m - power_cutoff(p)) < 0.01
    assert error < 0.02

label = np.linspace(1, 180, 7161)      # initial number above R is exp(1-label)
r0 = np.append(1 - 2 / (label[1:] + label[:-1]), 1.0)
n0 = np.append(-np.diff(np.exp(1 - label)), 0.0)
thin_start = 1 / mean_radius(r0, n0)
r, n, _, _ = evolve(r0, n0, np.exp(-120), 0.02)
m = mean_radius(r, n)
thin_ratio, thin_width = r[-1] / m, spread(r, n)
thin_error = np.max(np.abs(measured_survival(n) - survival(r / m)))
assert abs(thin_ratio - 2) < 0.05
assert abs(thin_width - width) < 0.01
assert thin_error < 0.03

# Worked example: rough inputs for monolayer islands on bcc-Fe(001)
kB = constants.physical_constants["Boltzmann constant in eV/K"][0]
lattice, step_energy = 0.287, 0.5             # nm, eV/nm
adatom_energy, hop_barrier = 0.80, 0.45       # eV
attach_barrier, attempt = 0.50, 1e13          # eV, 1/s
temperature, R0, coverage = 700.0, 20.0, 0.03
atom_area = lattice**2


def coefficients(T):
    length = step_energy * atom_area / (kB * T)
    c0 = np.exp(-adatom_energy / (kB * T)) / atom_area
    D = lattice**2 * attempt * np.exp(-hop_barrier / (kB * T))
    k = lattice * attempt * np.exp(-(hop_barrier + attach_barrier) / (kB * T))
    return length, c0, D, k, atom_area * k * c0 * length


cap_length, c0, D, k, A = coefficients(temperature)
double_time = ((2 * R0)**2 - R0**2) / (A / 2)
island_density = coverage / (np.pi * second * R0**2)
field_side = 1e4                              # nm
field_count = island_density * field_side**2
largest = brentq(lambda x: survival(x) - 1 / field_count, 0.1, 1.99)

# Neglected effects, for the example's own numbers
base = evolve(start_r, start_n, 0.25, 0.002)
assert abs(base[2] * R0**2 / A / double_time - 1) < 0.01
atom_size = np.sqrt(atom_area / np.pi) / R0
full_gt = evolve(start_r, start_n, 0.25, 0.002,
                 capillary=cap_length / R0, atom_radius=atom_size)
screen = np.log(1 / np.sqrt(coverage))
resist = screen * k * R0 / D
diffusive = evolve(start_r, start_n, 0.25, 0.002, resistance=resist)
gt_time, diff_time = full_gt[2] / base[2], diffusive[2] / base[2]
gt_ratio = full_gt[0][-1] / mean_radius(*full_gt[:2])
diff_ratio = diffusive[0][-1] / mean_radius(*diffusive[:2])
assert abs(gt_time - 1) < 0.15 and abs(diff_time - 1) < 0.15
contacts = island_density * np.pi * R0**2 * quad(
    lambda x: (1 + x)**2 * density(x), 0, 2)[0]
angle = np.linspace(0, 2 * np.pi, 400, endpoint=False)
jump = atom_area * np.cos(angle) / (np.pi * R0)
island_D = 0.5 * 2 * k * c0 * 2 * np.pi * R0 * np.mean(jump**2)
wander = np.sqrt(4 * island_D * double_time)
square_factor = (2 / np.sqrt(np.pi))**2
slowing = A / coefficients(300.0)[4]

print(f"Limiting density: norm {norm:.6f}, mean x {mean_x:.6f}")
print(f"Second moment of x: {second:.5f}; relative width {width:.4f}")
print(f"Fraction above 1.5 mean radii: {survival(1.5):.5f}")
print(f"kappa {kappa_high:.2f}: x^2 * number above x at 1e4: {tail_4:.5f}")
print(f"kappa {kappa_high:.2f}: x^2 * number above x at 1e5: {tail_5:.5f}")
print(f"Invariant start, 2% left: largest/mean {limit_ratio:.4f}")
print(f"  largest error of survival fraction {shape_error:.1e}")
print(f"  growth of M^2 divided by A*t: {growth:.4f}")
print(f"  final/initial total area: {area_ratio:.5f}")
for p, before, after, error in power_results:
    print(f"Power end p={p}: largest/mean {before:.3f} -> {after:.4f}")
    print(f"  predicted {power_cutoff(p):.4f}; survival error {error:.1e}")
print(f"Thin end: largest/mean {thin_start:.3f} -> {thin_ratio:.4f}")
print(f"  relative width {thin_width:.4f}; survival error {thin_error:.1e}")
print(f"Input: lattice {lattice:.3f} nm, step energy {step_energy:.2f} eV/nm")
print(f"Input: adatom energy {adatom_energy:.2f} eV, hop {hop_barrier:.2f} eV")
print(f"Input: extra attachment barrier {attach_barrier:.2f} eV")
print(f"Input: attempt rate {attempt:.1e} 1/s, T {temperature:.0f} K")
print(f"Input: mean radius {R0:.1f} nm, coverage {coverage:.3f}")
print(f"Area per atom: {atom_area:.5f} nm^2; kBT: {kB*temperature:.5f} eV")
print(f"Capillary length: {cap_length:.4f} nm")
print(f"Equilibrium adatom density: {c0:.3e} nm^-2")
print(f"Terrace diffusion coefficient: {D:.3e} nm^2/s")
print(f"Attachment velocity k: {k:.3e} nm/s; D/k: {D/k:.0f} nm")
print(f"Rate coefficient A: {A:.4f} nm^2/s")
print(f"Time to double mean radius: {double_time:.0f} s"
      f" = {double_time/3600:.2f} h")
print(f"Cutoff radius: {2*R0:.1f} nm at start, {4*R0:.1f} nm after doubling")
print(f"Island density at start: {island_density:.3e} nm^-2")
print(f"Islands in a field of side {field_side:.0f} nm: {field_count:.0f}")
print(f"Radius exceeded by one of them on average: {largest:.3f} means"
      f" = {largest*R0:.1f} nm")
print(f"Full Gibbs-Thomson: time to 1/4 number x {gt_time:.4f},"
      f" largest/mean {gt_ratio:.4f}")
print(f"Terrace diffusion, fixed logarithm: resistance ratio {resist:.4f} at mean radius")
print(f"  time to 1/4 number x {diff_time:.4f}, largest/mean {diff_ratio:.4f}")
print(f"Random placement: contacts per mean-size island {contacts:.3f}")
print(f"Island diffusion coefficient, attachment/detachment only: {island_D:.2e} nm^2/s")
print(f"  wander in doubling time {wander:.2f} nm;"
      f" spacing {island_density**-0.5:.0f} nm")
print(f"Adatom gas / island atoms: {c0*atom_area/coverage:.2e}")
print(f"Square islands, equal-area radius: rate x {square_factor:.3f}")
print(f"Slowing from {temperature:.0f} K to 300 K: factor {slowing:.2e}")
print("all good")
```

It prints:

```
Limiting density: norm 1.000000, mean x 1.000000
Second moment of x: 1.10937; relative width 0.3307
Fraction above 1.5 mean radii: 0.03966
kappa 0.30: x^2 * number above x at 1e4: 0.00002
kappa 0.30: x^2 * number above x at 1e5: 0.00002
Invariant start, 2% left: largest/mean 1.9938
  largest error of survival fraction 3.6e-03
  growth of M^2 divided by A*t: 0.5032
  final/initial total area: 1.00033
Power end p=0: largest/mean 2.000 -> 1.3341
  predicted 1.3333; survival error 1.9e-03
Power end p=1: largest/mean 3.000 -> 1.4986
  predicted 1.5000; survival error 1.4e-03
Thin end: largest/mean 2.477 -> 1.9904
  relative width 0.3214; survival error 6.8e-03
Input: lattice 0.287 nm, step energy 0.50 eV/nm
Input: adatom energy 0.80 eV, hop 0.45 eV
Input: extra attachment barrier 0.50 eV
Input: attempt rate 1.0e+13 1/s, T 700 K
Input: mean radius 20.0 nm, coverage 0.030
Area per atom: 0.08237 nm^2; kBT: 0.06032 eV
Capillary length: 0.6828 nm
Equilibrium adatom density: 2.111e-05 nm^-2
Terrace diffusion coefficient: 4.741e+08 nm^2/s
Attachment velocity k: 4.151e+05 nm/s; D/k: 1142 nm
Rate coefficient A: 0.4928 nm^2/s
Time to double mean radius: 4870 s = 1.35 h
Cutoff radius: 40.0 nm at start, 80.0 nm after doubling
Island density at start: 2.152e-05 nm^-2
Islands in a field of side 10000 nm: 2152
Radius exceeded by one of them on average: 1.704 means = 34.1 nm
Full Gibbs-Thomson: time to 1/4 number x 0.9802, largest/mean 1.9912
Terrace diffusion, fixed logarithm: resistance ratio 0.0307 at mean radius
  time to 1/4 number x 1.0550, largest/mean 1.9526
Random placement: contacts per mean-size island 0.111
Island diffusion coefficient, attachment/detachment only: 9.46e-04 nm^2/s
  wander in doubling time 4.29 nm; spacing 216 nm
Adatom gas / island atoms: 5.80e-05
Square islands, equal-area radius: rate x 1.273
Slowing from 700 K to 300 K: factor 2.70e+16
all good
```
